# Critical water-removal time for runaway etching of silica in HF vapour

Silica etched by HF vapour at a rate proportional to its adsorbed water makes more water as it dissolves. If $k$ is the number of SiO$_2$ units removed per adsorbed water molecule and unit time, the water and the etch rate grow exponentially when the mean time $\tau$ that a water molecule spends adsorbed before it leaves the reactor for good exceeds

$$\tau_c=\frac{1}{2k}=\frac{w}{2\rho R}. \qquad (1)$$

Here $w$ is the adsorbed water per unit area, $\rho$ the number of SiO$_2$ units per unit volume, and $R$ the etch rate (depth per time) measured at coverage $w$. The time $\tau$ adds up all the visits of one molecule to the oxide. It is neither the length of a single visit nor the gas exchange time of the chamber.

The factor 2 comes from the atom balance

$$\mathrm{SiO_2+4\,HF\;\rightarrow\;SiF_4+2\,H_2O}. \qquad (2)$$

One silicon needs four fluorines, hence four HF, and their four hydrogens leave with the two oxygens as two waters. Water that takes part as a catalyst is returned and does not enter the balance. The reaction rate per area is taken as $r=kw$, with $k$ fixed by temperature and HF pressure. Removing $r$ units per area and time lowers the surface at the speed $R=r/\rho$, so $k=\rho R/w$, which gives the second form of (1). The model assumes low coverage, steady HF, remaining oxide, no reverse reaction, and product water that starts its life adsorbed. The rate equations hold in any consistent units; in the algebra $k_B=1$, so that $T$ is an energy.

The simplest case has one population of water, supplied from outside at a rate $s$ per area and lost at a rate $w/\tau$. Reaction adds $2r=2kw$, so

$$\frac{dw}{dt}=s+2kw-\frac{w}{\tau}=s+\lambda w,\qquad \lambda=2k-\frac1\tau. \qquad (3)$$

Multiplying by $e^{-\lambda t}$ turns this into $d(we^{-\lambda t})/dt=se^{-\lambda t}$. Integration from a dry surface, $w(0)=0$, gives

$$w(t)=\frac{s}{\lambda}\left(e^{\lambda t}-1\right). \qquad (4)$$

For $\tau<1/(2k)$ the exponent is negative and $w$ tends to $-s/\lambda=s\tau/(1-2k\tau)$. Product water then amplifies the coverage $s\tau$ by a finite factor. For $\tau=1/(2k)$ the limit of (4) is $w=st$, which is linear growth. For $\tau>1/(2k)$ the growth is exponential.

Equation (3) assumes that a molecule is lost with the same probability per unit time whatever its history. The threshold does not need this. Let $P(a)$ be the probability that a water molecule is adsorbed at a time $a$ after its creation, whether or not it has left and come back in between. Its mean total adsorbed time is

$$\tau=\int_0^\infty P(a)\,da. \qquad (5)$$

Water is created at the rate $2kw$, so the water adsorbed now is what survives of earlier creation, plus a part $w_0(t)$ from the initial and supplied water:

$$w(t)=w_0(t)+2k\int_0^t P(a)\,w(t-a)\,da. \qquad (6)$$

A self-sustaining mode $w\propto e^{\lambda t}$, with a history long enough to extend the integral to infinity, requires

$$1=2k\int_0^\infty P(a)\,e^{-\lambda a}\,da. \qquad (7)$$

For real $\lambda$ the right side falls steadily as $\lambda$ rises, equals $2k\tau$ at $\lambda=0$, and vanishes as $\lambda\to\infty$. It therefore passes through 1 at a positive $\lambda$ if and only if $2k\tau>1$. Complex exponents do not spoil the criterion: for $\mathrm{Re}\,\lambda\ge0$ the modulus of the right side is at most $2k\tau$, so no growing or steady mode exists when $2k\tau<1$.

When the positive root exists, ordinary initial water does excite it. Put $w=ue^{\lambda t}$ in (6). The kernel for $u$ becomes $2kP(a)e^{-\lambda a}$, which is non-negative and, by (7), has unit integral. At late times $u$ is thus a weighted average of its own earlier positive values and settles to a positive constant.

The same condition can be read as a count. During its adsorbed time one molecule causes $k\tau$ reactions on average and so has $2k\tau$ product molecules. Below threshold its family, itself included, has the mean size

$$1+2k\tau+(2k\tau)^2+\dots=\frac{1}{1-2k\tau}. \qquad (8)$$

A test followed 200 000 random families at $2k\tau=0.5$, with random visit lengths and three returns to the surface on average. The mean size was 1.997 with a standard error of 0.007, against 2 from (8).

In a reactor, desorbed water may strike the oxide again. Let $\tau_d$ be the mean length of one visit, $\alpha$ the rate at which a gas molecule readsorbs, and $1/\tau_p$ the rate at which it is swept out. A gas molecule returns with probability $p=\alpha/(\alpha+1/\tau_p)$, so the mean number of visits is $1+p+p^2+\dots=1/(1-p)=1+\alpha\tau_p$, and

$$\tau=\tau_d\,(1+\alpha\tau_p). \qquad (9)$$

The rate equations confirm this and also give the speed of growth. With $g$ the gas water per unit area of oxide and $q$ the water fed with the gas, on the same basis,

$$\frac{dw}{dt}=2kw-\frac{w}{\tau_d}+\alpha g,\qquad
\frac{dg}{dt}=q+\frac{w}{\tau_d}-\left(\alpha+\frac1{\tau_p}\right)g. \qquad (10)$$

For $q=0$ and both quantities proportional to $e^{\lambda t}$, the first equation gives $(\lambda+1/\tau_d-2k)w=\alpha g$ and the second $(\lambda+\alpha+1/\tau_p)g=w/\tau_d$. Their product is

$$\left(\lambda+\frac1{\tau_d}-2k\right)\left(\lambda+\alpha+\frac1{\tau_p}\right)=\frac{\alpha}{\tau_d}, \qquad (11)$$

or $\lambda^2+B\lambda+C=0$ with $B=1/\tau_d-2k+\alpha+1/\tau_p$ and

$$C=\frac{1}{\tau_d\tau_p}-2k\left(\alpha+\frac1{\tau_p}\right)=\frac{1-2k\tau}{\tau_d\tau_p}. \qquad (12)$$

The terms $\pm\alpha/\tau_d$ have cancelled, and (9) was used in the last step. The roots are real, since the discriminant is a square plus $4\alpha/\tau_d$. Their product is $C$. For $2k\tau>1$ it is negative and one root is positive. For $2k\tau<1$ it is positive; then also $2k\tau_d<1$, so $B>0$ and both roots are negative. The threshold is again (1).

When adsorption and desorption are much faster than the growth, $\lambda^2$ is negligible beside $B\lambda$ and $\lambda\simeq-C/B$. The denominator is $\tau_d\tau_pB=\tau+\tau_p-2k\tau_d\tau_p$, whose last term is negligible for $2k\tau_d\ll1$. Hence

$$\lambda\simeq\frac{2k\tau-1}{\tau+\tau_p}. \qquad (13)$$

The sum $\tau+\tau_p$ is the whole time a molecule spends in the reactor: it makes $1+\alpha\tau_p$ stays in the gas, each of mean length $1/(\alpha+1/\tau_p)$, and these add up to $\tau_p$. Water stored in the gas slows the growth because it does not etch while it is there. Inert walls that hold water reversibly act in the same way. At $\lambda=0$ they give back as much as they take, so the threshold stays. If exchange with them is fast compared with the growth, the time spent on them joins the denominator of (13).

Below threshold the fed reactor has a steady state. The sum of equations (10) gives $g=\tau_p(q+2kw)$. Put into the first equation, this yields $w[1/\tau_d-2k(1+\alpha\tau_p)]=\alpha\tau_pq$, and after multiplication by $\tau_d$

$$w=\frac{q\,\alpha\tau_p\tau_d}{1-2k\tau}\simeq\frac{q\tau}{1-2k\tau}\qquad(\alpha\tau_p\gg1). \qquad (14)$$

The numerator lacks one visit because fed water starts in the gas. If product water also started there, $\tau$ in the threshold would lose one visit too, a relative change of $1/(1+\alpha\tau_p)$.

Above threshold, fast exchange keeps $w/g\simeq\alpha\tau_d\simeq\tau/\tau_p$. The total $N=w+g$ then contains $w=N\tau/(\tau+\tau_p)$ and $g=N\tau_p/(\tau+\tau_p)$. The sum of equations (10) becomes $dN/dt=q+2kw-g/\tau_p=q+\lambda N$, with $\lambda$ from (13). Its solution from a dry start has the form (4), and

$$w(t)=\frac{q\tau}{2k\tau-1}\left(e^{\lambda t}-1\right). \qquad (15)$$

Temperature enters mainly through the visit length, $\tau_d=\nu^{-1}e^{E/T}$, with binding energy $E$ and attempt rate $\nu$. For the readsorption rate, half the gas molecules move towards the surface, with a mean normal speed of half the mean speed $\bar v=\sqrt{8T/\pi m}$, where $m$ is the mass of a water molecule. The flux is $n\bar v/4$ at gas density $n$. With sticking probability $S$ and gas height $H$, so that $g=nH$, this gives $\alpha=S\bar v/(4H)$. Cooling lengthens each visit. As long as $k$ falls more slowly on cooling than $\tau$ rises, the condition $2k\tau=1$ sets a critical temperature below which the etch runs away.

Consider oxide release in a reduced-pressure HF reactor, with rough assumed parameters. The etch rate is 100 nm/min at a monolayer of 10 water molecules per nm$^2$, and silica has 22.05 SiO$_2$ units per nm$^3$. Then

$$k=\frac{22.05\times100/60}{10}=3.675\ \mathrm{s^{-1}},\qquad \tau_c=\frac{1}{2\times3.675}=0.136\ \mathrm{s}. \qquad (16)$$

Take $E=0.45$ eV, $\nu=10^{13}$ s$^{-1}$, $S=1$, $H=2$ cm and $\tau_p=5$ s. The critical temperature is then about 300 K, or 27 °C. The comparison below changes the temperature of wafer and gas together and holds $k$, the pressures and the exchange time fixed. The feed contains 0.01 Torr of water.

At 310 K one visit lasts 2.07 microseconds, but a molecule returns about 37 700 times, so $\tau=0.078$ s and $2k\tau=0.574$. The amplification is $1/(1-0.574)=2.35$. It raises the coverage from 0.097 to 0.228 per nm$^2$, and the steady etch rate is 2.3 nm/min.

At 290 K one visit lasts 6.61 microseconds, $\tau=0.241$ s and $2k\tau=1.773$. Equation (13) gives $\lambda=0.773/5.241=0.148$ s$^{-1}$, an e-folding time of 6.8 s. The one-population formula (3) would give 0.31 s, because it leaves out the gas, which here holds $\tau_p/\tau\approx21$ times as much water as the surface. Inert walls of three times the oxide area, at the same temperature and binding energy, lengthen the e-folding time to 7.7 s.

In the linear model the time to a monolayer follows from (15). The feed is $q=p_wH/(T\tau_p)=1.33$ per nm$^2$ and second, with $p_w$ the partial pressure of water, so $q\tau=0.321$ per nm$^2$ and

$$t=6.78\,\ln\!\left(1+\frac{0.773\times10}{0.321}\right)\approx21.8\ \mathrm{s}. \qquad (17)$$

Numerical integration of (10) gives 21.83 s. With HF consumption included and $k$ proportional to the HF present, the time is 22.2 s, and about 10 nm of oxide has gone by then. A much thinner film would be used up before the monolayer forms.

HF consumption eventually stops the acceleration. Let $h$ be the HF in the gas per area of oxide, $F$ its value without reaction, and $k=k_0h/F$. Each reaction uses four HF, so $dh/dt=(F-h)/\tau_p-4kw$. Without water feed, a steady state with $w>0$ needs $2k\tau=1$, hence $h=F/(2k_0\tau)$. Setting $dh/dt=0$ then gives

$$r=\frac{F}{4\tau_p}\left(1-\frac{1}{2k_0\tau}\right). \qquad (18)$$

For 20 Torr of HF at 290 K the integrated equations settle at $2k\tau=1.0000$ and 790 nm/min, in agreement with (18). The coverage there would be 14 monolayers, far outside the linear law, so this number shows how the model ends and does not predict a rate.

Vapour HF is used in this way to free micromechanical parts from sacrificial oxide, and warming the wafer limits the adsorbed water. The 2.3 nm/min of the warm case is slow because only 2.3% of a monolayer is adsorbed: the feed alone gives about 1%, and product water supplies the rest. The critical temperature is sensitive to the assumption of a single, constant binding energy. Real adsorbed layers contain HF as well as water, and their binding changes with composition and thickness. A change of only $\pm0.02$ eV moves the critical temperature by $\pm13.7$ K, more than the distance from it to either example. The attempt rate and the sticking probability are equally assumed and weigh more: $\nu=10^{12}$ s$^{-1}$ gives 347 K, while $\nu=10^{14}$ s$^{-1}$ or $S=0.1$ gives 264 K. The figure of 300 K is therefore an illustration, and a process limit has to rest on a measured $\tau$ or on a measured onset of runaway.

Several other neglected effects can be estimated for these numbers. Slow diffusion through the gas keeps water near the oxide. With diffusion coefficient $D$ and removal at the rate $1/\tau_p$ throughout the gas, the steady density obeys $Dn''=n/\tau_p$ with no flux through the top. Its solution is $n\propto\cosh[(H-z)/L]$, where $z$ is the height above the oxide and $L=\sqrt{D\tau_p}$. A flux $J=-Dn'(0)$ from the surface then gives $n(0)=(JL/D)\coth(H/L)$, against $J\tau_p/H$ for mixed gas. The ratio, $(H/L)\coth(H/L)$, multiplies the number of returns. With a rough $D=3.8$ cm$^2$/s at 50 Torr total pressure it is 1.07, and the critical temperature rises by 1.2 K. The speed of growth is affected much more, because the diffusion time $H^2/D\approx1$ s is not small beside the e-folding time: at 290 K the growth rate rises from 0.148 to about 0.19 s$^{-1}$ and the time to a monolayer falls from 21.8 to about 17.6 s, while the warm rate rises from 2.3 to 2.5 nm/min. The size of the effect depends on the flow pattern. If gas enters and leaves only at the top, the critical temperature rises by 3.4 K and the monolayer forms in about 16 s.

An activation energy of 0.1 eV in $k$ shifts the critical temperature by only $-0.05$ K, because $k$ was anchored at 300 K, next to the threshold. Away from the threshold it matters more: at 290 K it would lower $k$ by 12% and, by (13), the growth rate from 0.148 to about 0.105 s$^{-1}$. At the monolayer rate the reaction uses 5.5% of the HF supply. With a rough reaction heat of 1 eV per SiO$_2$ unit and a poor thermal contact of 5 W/m$^2$K, that rate warms the wafer by 1.2 K once the temperature is steady, which shortens $\tau$ and opposes the runaway, unless $k$ rises faster with temperature than $\tau$ falls. For a silicon wafer 0.5 mm thick the thermal time at that contact is about 160 s, so the warming comes too late to change the 22 s. Adsorbed water fills 2.3% of a monolayer in the warm case, so few sites are blocked there. This does not show that the rate is proportional to the water: $k$ was set at a full monolayer and carried down by assumption. If the rate went as $w^2$ instead, with the same value at the monolayer, neither example would run away from a dry start. In the cool case the linear law is carried beyond low coverage. If water could adsorb only on free sites, the coverage at steady HF would level off near 46% of a monolayer. The 22 s therefore require that water binds to covered sites as readily as to bare oxide. That is a strong demand: the model holds a monolayer at 290 K under 0.31 Torr of water, only 2% of the saturation pressure of 14.4 Torr, where pure water would not build up on water. With $E=0.45$ eV, the vapour pressure of bulk water corresponds to $\nu\approx4.6\times10^{14}$ s$^{-1}$, which would put the critical temperature near 245 K. The inputs and the main values stand in the numerical output below.

## Numbers as computed

```
product waters per SiO2 unit: 2
random families at 2k tau = 0.5, mean size: 1.997
  standard error of that mean: 0.007
input silica density: 2.2 g/cm3
input water monolayer: 10 per nm2
input etch rate at one monolayer: 100 nm/min
input binding energy: 0.45 eV
input attempt rate: 1e+13 1/s
input sticking probability: 1
input gas height: 2 cm
input gas exchange time: 5 s
input HF pressure: 20 Torr
input water pressure in feed: 0.01 Torr
input total pressure: 50 Torr
SiO2 number density: 22.05 per nm3
rate constant k: 3.675 1/s
critical removal time: 0.136 s
critical temperature: 299.8 K
warm wafer temperature: 310 K
warm single-stay time: 2.069 microseconds
warm mean returns to surface: 3.773e+04
warm removal time tau: 0.07806 s
warm 2k tau: 0.5738
cool wafer temperature: 290 K
cool single-stay time: 6.612 microseconds
cool mean returns to surface: 3.649e+04
cool removal time tau: 0.2413 s
cool 2k tau: 1.773
warm coverage without product water: 0.09726 per nm2
warm steady coverage: 0.2282 per nm2
warm amplification: 2.346
warm steady etch rate: 2.282 nm/min
cool growth rate: 0.1476 1/s
cool e-folding time: 6.776 s
cool e-folding time if gas water were ignored: 0.3119 s
cool e-folding time with inert walls of 3x area: 7.712 s
cool time to monolayer, steady HF: 21.83 s
cool time to monolayer, HF depleting: 22.19 s
cool depth etched by then, HF depleting: 9.969 nm
depleted limit, 2k tau: 1.0000
depleted limit, etch rate: 790.3 nm/min
depleted limit, coverage: 14.02 monolayers
neglected: diffusion factor on returns: 1.069
  shift of critical temperature: +1.19 K
neglected: binding +0.02 eV, shift: +13.7 K
neglected: binding -0.02 eV, shift: -13.7 K
neglected: 0.1 eV activation of k, shift: -0.05 K
neglected: HF share used at monolayer rate: 5.5 %
neglected: heating at 5 W/m2K, monolayer rate: 1.178 K
neglected: warm site filling: 2.3 %
```
